**Numerical conductivity of the upwind gray phonon Boltzmann equation**

For a linear temperature profile, first-order upwind cells of width $d$ give a face-flux conductivity $k_\text{num}=k\,(1+3d/4\Lambda)$, where $k=Cv\Lambda/3$, $C$ is the heat capacity per volume, $v$ the phonon speed and $\Lambda$ the free path. The program marches the scheme through a prescribed linear profile and asserts this factor for $d/\Lambda$ from 0.1 to 4, together with the unchanged $k$ of the cell-centre flux. It asserts the same law for the decay rate of long temperature waves, for one phonon group and for three. It also solves films between black walls and asserts that the face flux is conserved, that a diamond difference removes the excess, and that two beams change the coefficient to $\sqrt3/2$. For a 200 nm film with 4 nm cells and $\Lambda=7$ nm, the output shows 9.0 instead of 6.3 W/(m K) in the interior. Between the walls it shows 8.42 instead of 6.00 W/(m K). The last lines size neglected effects for rough NaCl values; bending of the phonon branches changes the factor most, from 1.43 to 1.16.

## Verification by program

```python
"""Numerical conductivity of the first-order upwind gray phonon Boltzmann equation.

Result under test: for a linear temperature profile the conserved face flux
corresponds to k_num = k * (1 + 3*d/(4*mfp)), with k = C*v*mfp/3.
C: heat capacity per volume, v: phonon speed, mfp: free path, d: cell width,
mu: direction cosine along the gradient. Intensities are in temperature units.
Half-range angular weights sum to one; theta = 1 is upwind, 1/2 is diamond.
"""
import numpy as np
from scipy.constants import hbar, k as k_B
from scipy.integrate import quad


def half_range_gauss(count):
    nodes, weights = np.polynomial.legendre.leggauss(count)
    return (nodes + 1) / 2, weights / 2


def march_linear_profile(ratio, cells=400):
    """Face and centre conductivities over k, for mfp = 1 and d = ratio."""
    mu, w = half_range_gauss(40)
    temperature = ratio * np.arange(cells)
    a = mu / ratio
    right = np.zeros((cells, mu.size))
    left = np.zeros((cells, mu.size))
    right[0] = temperature[0]
    left[-1] = temperature[-1]
    for i in range(1, cells):
        right[i] = (temperature[i] + a * right[i - 1]) / (1 + a)
        j = cells - 1 - i
        left[j] = (temperature[j] + a * left[j + 1]) / (1 + a)
    m = cells // 2
    face = 0.5 * np.sum(w * mu * (right[m] - left[m + 1]))
    centre = 0.5 * np.sum(w * mu * (right[m] - left[m]))
    return -3 * face, -3 * centre


def solve_film(cells, length, mfp, c_times_v, theta, t_hot, t_cold, mu, w):
    """Self-consistent film between black walls; returns T, face and cell flux."""
    a = mu * mfp / (length / cells)
    face = np.zeros((cells + 1, mu.size, cells + 1))
    mean = np.zeros((cells, mu.size, cells + 1))
    face[0, :, cells] = 1.0
    for i in range(cells):
        out = (a - (1 - theta))[:, None] * face[i]
        out[:, i] += 1.0
        out /= (a + theta)[:, None]
        face[i + 1] = out
        mean[i] = theta * out + (1 - theta) * face[i]
    average = np.einsum('m,imk->ik', w, mean)
    inner, wall = average[:, :cells], average[:, cells]
    matrix = np.eye(cells) - 0.5 * (inner + inner[::-1, ::-1])
    temp = np.linalg.solve(matrix, 0.5 * (wall * t_hot + wall[::-1] * t_cold))
    from_hot = np.append(temp, t_hot)
    from_cold = np.append(temp[::-1], t_cold)

    def net_flux(response):
        moment = np.einsum('m,imk->ik', w * mu, response)
        return 0.5 * c_times_v * (moment @ from_hot - (moment @ from_cold)[::-1])

    return temp, net_flux(face), net_flux(mean)


def middle_gradient(temp, width):
    m = len(temp) // 2
    return (temp[m + 1] - temp[m - 1]) / (2 * width)


def transient_conductivity(heat, speed, paths, width):
    """Conductivity from the slow decay rate of a long wave, several groups."""
    heat, speed, paths = (np.array(s, float) for s in (heat, speed, paths))
    mu_half, w_half = half_range_gauss(12)
    mu = np.concatenate((-mu_half, mu_half))
    w = np.concatenate((w_half, w_half)) / 2
    q = 1e-3 / max(paths.max(), width)
    forward = (np.exp(1j * q * width) - 1) / width
    backward = (1 - np.exp(-1j * q * width)) / width
    slope = np.where(mu > 0, backward, forward)
    advection = np.outer(speed, mu * slope).ravel()
    rate = np.repeat(speed / paths, mu.size)
    share = np.outer(heat * speed / paths, w).ravel()
    share /= share.sum()
    operator = np.diag(advection + rate) - np.outer(rate, share)
    values = np.linalg.eigvals(operator)
    slow = values[np.argmin(abs(values))]
    return slow.real / q**2 * heat.sum()


# Prescribed linear profile, thin to thick cells
march_results = {}
for ratio in (0.1, 0.5, 1.0, 4.0):
    face_ratio, centre_ratio = march_linear_profile(ratio)
    assert abs(face_ratio - (1 + 0.75 * ratio)) < 1e-6
    assert abs(centre_ratio - 1) < 1e-6
    march_results[ratio] = face_ratio

# Transient decay: one group, then three groups with different free paths
for ratio in (0.25, 1.0, 4.0):
    found = transient_conductivity([1], [1], [1], ratio) * 3
    assert abs(found / (1 + 0.75 * ratio) - 1) < 1e-4
group_c, group_v, group_l = np.array([[1, 2, 1.5], [3, 1, 2], [7, 1, 3]], float)
group_bulk = np.sum(group_c * group_v * group_l) / 3
group_found = transient_conductivity(group_c, group_v, group_l, 2.0)
group_formula = group_bulk + 2.0 * np.sum(group_c * group_v) / 4
assert abs(group_found / group_formula - 1) < 1e-4

# Worked film: rough NaCl(s) regime near 300 K, SI units inside
C, v, mfp = 0.9e6, 3000.0, 7e-9
length, cells, delta_t, t_mean = 200e-9, 50, 10.0, 300.0
d = length / cells
k_bulk = C * v * mfp / 3
factor = 1 + 3 * d / (4 * mfp)
mu8, w8 = half_range_gauss(8)
walls = (delta_t / 2, -delta_t / 2)
temp, q_face, q_cell = solve_film(cells, length, mfp, C * v, 1.0, *walls, mu8, w8)
gradient = middle_gradient(temp, d)
k_face = -q_face[cells // 2] / gradient
k_cell = -q_cell[cells // 2] / gradient
assert np.ptp(q_face) < 1e-9 * abs(q_face[0])
assert abs(k_face / (k_bulk * factor) - 1) < 1e-3
assert abs(k_cell / k_bulk - 1) < 1e-3

# Same grid without upwinding: the excess must vanish
temp_dd, q_dd, _ = solve_film(cells, length, mfp, C * v, 0.5, *walls, mu8, w8)
k_diamond = -q_dd[cells // 2] / middle_gradient(temp_dd, d)
assert abs(k_diamond / k_bulk - 1) < 1e-3

# Two beams with |mu| = 1/sqrt(3): another coefficient is expected
beam_mu, beam_w = np.array([1 / np.sqrt(3)]), np.array([1.0])
temp_b, q_b, _ = solve_film(cells, length, mfp, C * v, 1.0, *walls, beam_mu, beam_w)
beam_factor = -q_b[cells // 2] / middle_gradient(temp_b, d) / k_bulk
assert abs(beam_factor - (1 + np.sqrt(3) / 2 * d / mfp)) < 1e-3

# Converged wall-to-wall conductivity, checked by the half-space slip length
k_film = []
for n in (100, 200):
    _, q_ref, _ = solve_film(n, length, mfp, C * v, 0.5, *walls, mu8, w8)
    k_film.append(q_ref[n // 2] * length / delta_t)
slip = 2 * 0.710446
assert abs(k_film[0] / k_film[1] - 1) < 3e-3
assert abs(k_film[1] * (1 + slip * mfp / length) / k_bulk - 1) < 3e-3
k_film_upwind = q_face[cells // 2] * length / delta_t

# Size of neglected effects; the bulk conductivity is held fixed
def factor_from(heat_times_speed, conductivity=k_bulk):
    return 1 + d * heat_times_speed / (4 * conductivity)

lattice = 0.56e-9
density = 4 / lattice**3
q_debye = (6 * np.pi**2 * density) ** (1 / 3)
theta_debye = hbar * v * q_debye / k_B
top = theta_debye / t_mean
debye_integral = quad(lambda x: x**4 * np.exp(x) / np.expm1(x)**2, 0, top)[0]
C_debye = 9 * density * k_B * debye_integral / top**3
bending = quad(lambda x: 3 * x**2 * np.cos(np.pi * x / 2), 0, 1)[0]
v_long, v_trans, v_optical = 4500.0, 2600.0, 1000.0
v_average = (v_long + 2 * v_trans) / 3
k_hot = k_bulk * t_mean / (t_mean + delta_t / 2)
k_cold = k_bulk * t_mean / (t_mean - delta_t / 2)
# free path proportional to 1/frequency^2, same heat-weighted mean free path
shortest = mfp / 3
spread = quad(lambda x: x**2 / (x**2 + slip * shortest / length), 0, 1)[0]
gray_share = 1 / (1 + slip * mfp / length)

print("INPUTS (rough NaCl(s) regime)")
print(f"acoustic heat capacity          {C/1e6:.2f} MJ/(m3 K)")
print(f"phonon speed                    {v:.0f} m/s")
print(f"free path                       {mfp*1e9:.1f} nm")
print(f"film thickness                  {length*1e9:.0f} nm")
print(f"number of cells                 {cells}")
print(f"cell width                      {d*1e9:.1f} nm")
print(f"wall temperature difference     {delta_t:.0f} K")
print(f"mean temperature                {t_mean:.0f} K")
print("PRESCRIBED LINEAR PROFILE, face conductivity / bulk")
for ratio, value in march_results.items():
    print(f"cell width / free path = {ratio:.1f}    {value:.6f}")
print("FILM INTERIOR")
print(f"bulk conductivity               {k_bulk:.3f} W/(m K)")
print(f"predicted factor                {factor:.4f}")
print(f"predicted upwind conductivity   {k_bulk*factor:.3f} W/(m K)")
print(f"upwind, face flux               {k_face:.3f} W/(m K)")
print(f"upwind, cell-centre flux        {k_cell:.3f} W/(m K)")
print(f"diamond, face flux              {k_diamond:.3f} W/(m K)")
print(f"two-beam upwind factor          {beam_factor:.4f}")
print(f"temperature gradient, middle    {gradient*1e-9:.5f} K/nm")
print(f"face heat flux                  {q_face[cells//2]/1e6:.1f} MW/m2")
print(f"cell-centre heat flux, middle   {q_cell[cells//2]/1e6:.1f} MW/m2")
print("WALL TO WALL")
print(f"upwind film conductivity        {k_film_upwind:.3f} W/(m K)")
print(f"converged film conductivity     {k_film[1]:.3f} W/(m K)")
print(f"ratio upwind / converged        {k_film_upwind/k_film[1]:.4f}")
print("CELL WIDTH NEEDED")
print(f"for 5 % excess                  {0.05*4*mfp/3*1e9:.3f} nm")
print(f"for 1 % excess                  {0.01*4*mfp/3*1e9:.3f} nm")
print(f"lattice constant (rough input)  {lattice*1e9:.2f} nm")
print("THREE PHONON GROUPS, transient")
print(f"conductivity / bulk, computed   {group_found/group_bulk:.5f}")
print(f"conductivity / bulk, formula    {group_formula/group_bulk:.5f}")
print("NEGLECTED EFFECTS: factor at fixed bulk conductivity")
print(f"mean speed / sound speed, bent  {bending:.3f}")
print(f"factor with bent branches       {factor_from(C*v*bending):.3f}")
print(f"rough sound speeds L, T         {v_long:.0f}, {v_trans:.0f} m/s")
print(f"factor with L and T speeds      {factor_from(C*v_average):.3f}")
print(f"assumed optical-mode speed      {v_optical:.0f} m/s")
print(f"factor with optical modes       {factor_from(C*(v+v_optical)):.3f}")
print(f"acoustic Debye temperature      {theta_debye:.0f} K")
print(f"Debye heat capacity             {C_debye/1e6:.3f} MJ/(m3 K)")
print(f"factor with Debye heat capacity {factor_from(C_debye*v):.3f}")
print(f"factor at cold wall, k ~ 1/T    {factor_from(C*v, k_cold):.3f}")
print(f"factor at hot wall, k ~ 1/T     {factor_from(C*v, k_hot):.3f}")
print(f"film/bulk k, gray estimate      {gray_share:.3f}")
print(f"film/bulk k, spread free paths  {spread:.3f}")
print(f"shortest phonon wavelength      {2*np.pi/q_debye*1e9:.2f} nm")
print("all assertions hold")
```

It prints:

```
INPUTS (rough NaCl(s) regime)
acoustic heat capacity          0.90 MJ/(m3 K)
phonon speed                    3000 m/s
free path                       7.0 nm
film thickness                  200 nm
number of cells                 50
cell width                      4.0 nm
wall temperature difference     10 K
mean temperature                300 K
PRESCRIBED LINEAR PROFILE, face conductivity / bulk
cell width / free path = 0.1    1.075000
cell width / free path = 0.5    1.375000
cell width / free path = 1.0    1.750000
cell width / free path = 4.0    4.000000
FILM INTERIOR
bulk conductivity               6.300 W/(m K)
predicted factor                1.4286
predicted upwind conductivity   9.000 W/(m K)
upwind, face flux               9.000 W/(m K)
upwind, cell-centre flux        6.300 W/(m K)
diamond, face flux              6.300 W/(m K)
two-beam upwind factor          1.4949
temperature gradient, middle    -0.04678 K/nm
face heat flux                  421.1 MW/m2
cell-centre heat flux, middle   294.7 MW/m2
WALL TO WALL
upwind film conductivity        8.421 W/(m K)
converged film conductivity     6.002 W/(m K)
ratio upwind / converged        1.4032
CELL WIDTH NEEDED
for 5 % excess                  0.467 nm
for 1 % excess                  0.093 nm
lattice constant (rough input)  0.56 nm
THREE PHONON GROUPS, transient
conductivity / bulk, computed   1.37500
conductivity / bulk, formula    1.37500
NEGLECTED EFFECTS: factor at fixed bulk conductivity
mean speed / sound speed, bent  0.362
factor with bent branches       1.155
rough sound speeds L, T         4500, 2600 m/s
factor with L and T speeds      1.462
assumed optical-mode speed      1000 m/s
factor with optical modes       1.571
acoustic Debye temperature      253 K
Debye heat capacity             0.911 MJ/(m3 K)
factor with Debye heat capacity 1.434
factor at cold wall, k ~ 1/T    1.421
factor at hot wall, k ~ 1/T     1.436
film/bulk k, gray estimate      0.953
film/bulk k, spread free paths  0.814
shortest phonon wavelength      0.57 nm
all assertions hold
```
